# Correlated BEEF-vdW Ensemble Uncertainties in Oxide Phase Diagrams

## Definitions and conventions

A metal M forms stoichiometric bulk phases $\mathrm{MO}_{x_i}$, ordered by oxygen content, with $x_0=0$ for the metal. $E_i$ is the energy per metal atom and $E_{\rm O_2}$ the energy per molecule, including its zero-point energy. The oxygen chemical potential is measured from half a molecule,

$$\Delta\mu=\mu_{\rm O}-\tfrac12E_{\rm O_2}.$$

Solid vibrations and pressure-volume work are omitted at first and sized below. The formation energy per metal atom is

$$d_i=E_i-E_0-\tfrac{x_i}{2}E_{\rm O_2}.$$

At fixed $\Delta\mu$, the stable phase minimizes $E_i-x_i\mu_{\rm O}$. Subtracting $E_0$, which is common to all phases, leaves $\omega_i=d_i-x_i\Delta\mu$. Setting $\omega_i=\omega_j$ gives the boundary

$$\Delta\mu_{ij}=\frac{d_j-d_i}{x_j-x_i}=\frac{E_j-E_i}{x_j-x_i}-\frac12E_{\rm O_2}.$$

The last term follows because the oxygen reference in $d_j-d_i$ is $-(x_j-x_i)E_{\rm O_2}/2$. The boundary is therefore linear in the energies: $\Delta\mu_{ij}=g^{\mathsf T}E$.

For ideal O$_2$, the chemical potential per molecule is $-k_BT\ln(q/N)$. Using $V/N=k_BT/p$ and taking half of it per atom,

$$\Delta\mu(T,p)=-\frac{k_BT}{2}\ln\left[\frac{k_BT}{p\lambda^3}\;3\;\frac{k_BT}{2B}\;\frac{1}{1-e^{-\hbar\omega/k_BT}}\right],\qquad \lambda=\frac{h}{\sqrt{2\pi mk_BT}} .$$

The 3 counts the triplet spin states, $B=\hbar^2/2I$ is the rotational constant, and the 2 beside it removes rotations forbidden by exchange symmetry. Rotation is treated classically.

The example has phases M, M$_2$O and MO, so $x=(0,\tfrac12,1)$, with round parameters $d_1=-0.85$ eV and $d_2=-1.60$ eV. Then

$$\Delta\mu_{01}=\frac{-0.85}{0.5}=-1.70\ \text{eV},\qquad \Delta\mu_{12}=\frac{-1.60+0.85}{0.5}=-1.50\ \text{eV}.$$

M$_2$O occupies a field 0.20 eV wide. The process point, 900 K and $10^{-4}$ Torr, has $\Delta\mu=-1.587$ eV and lies inside it. The gas parameters are a bond of 0.12 nm and a vibrational quantum of 0.20 eV.

## What an ensemble member is

BEEF-vdW writes its exchange enhancement factor as a Legendre series in the reduced density gradient $s$:

$$F_x(s)=\sum_{m=0}^{29}a_mP_m(t),\qquad t=\frac{2s^2}{4+s^2}-1 .$$

For an unpolarized density $n$, a coefficient change $\delta a_m$ changes the energy at fixed density by

$$\delta E=\sum_m\delta a_mX_m,\qquad X_m=\int n\,\varepsilon_x^{\rm LDA}(n)\,P_m(t)\,d^3r .$$

For a polarized density, $X_m$ is half the sum of this integral evaluated at $2n_\uparrow$ and $2n_\downarrow$. On a computed O$_2$ density, the series and a direct evaluation of the functional both give an exchange energy of $-17.00317$ hartree.

BEEF-vdW also mixes LDA and PBE correlation with a fitted weight $\alpha_c\approx0.60$, which its ensemble varies together with the $a_m$. This adds $\delta\alpha_c\,(E_c^{\rm LDA}-E_c^{\rm PBE})$ to $\delta E$, again linear at fixed density. The molecular examples here vary only the exchange coefficients.

Fixing the density is a controlled approximation. Let the density respond by $\eta$ to a change $\delta$ of one coefficient. Near the self-consistent minimum,

$$E=E_0+\delta X+\delta\,b^{\mathsf T}\eta+\tfrac12\eta^{\mathsf T}H\eta ,$$

where $b$ is the derivative of $X$ with respect to the density and $H$ is positive definite. No term linear in $\eta$ alone appears, because $E_0$ is stationary. Minimization gives $\eta=-\delta H^{-1}b$, and insertion gives

$$E=E_0+\delta X-\tfrac12\delta^2\,b^{\mathsf T}H^{-1}b .$$

The omitted relaxation is negative and quadratic. For O$_2$, changing $a_0$ by 0.01 and 0.02 gives relaxation energies of $-1.08$ and $-4.34$ meV, a ratio of 4.0 as required.

These molecular calculations use the semilocal part of BEEF-vdW in a def2-SVP basis and omit its nonlocal correlation. The values are not converged in the basis. In def2-TZVP the exchange energy becomes $-17.019$ hartree and the first relaxation energy $-1.40$ meV. The difference of $-0.031$ eV and the ratio of 3.3% quoted below become $-0.036$ eV and 3.4%.

## The first naive scheme: independent total energies

Suppose each total energy is assigned the spread of its own ensemble, and the spreads are combined in quadrature. To see the consequence, let five independent standard Gaussian variables $z$ generate the energy errors, $\delta E=Lz$. The chosen loadings $L$, in eV, are:

| | metal core | O core | metallic bond | M–O bond | O–O bond |
|---|---|---|---|---|---|
| M | 1.00 | 0 | 0.10 | 0 | 0 |
| M$_2$O | 1.00 | 0.30 | 0.02 | 0.08 | 0 |
| MO | 1.00 | 0.60 | 0 | 0.15 | 0 |
| O$_2$ | 0 | 1.20 | 0 | 0 | 0.30 |

They stand in for the energy columns of a BEEF-vdW calculation on solids; they are not its published coefficient covariance. Solid rows are per metal atom, and the O$_2$ row is per molecule.

The row norms give standard deviations of 1.005, 1.047, 1.176 and 1.237 eV. For the M/M$_2$O boundary, $g=(-2,2,0,-\tfrac12)$, so independence gives

$$\sigma_{01}^2=4(1.005)^2+4(1.047)^2+\tfrac14(1.237)^2=8.81\ \text{eV}^2,$$

or $\sigma_{01}=2.97$ eV. The boundary itself lies at $-1.70$ eV, so this error bar leaves almost nothing determined.

What went wrong is visible in real energies. Raising $a_0$ by 0.01 shifts O$_2$ by $-4.056$ eV and two separate O atoms by $-4.025$ eV. Their difference moves by just $-0.031$ eV. If all exchange coefficients had equal, independent spreads, a declared stand-in for the published covariance, the two total energies would have correlation 0.9990. The spread of their difference would be 3.3% of the value obtained by treating them as independent.

## Keeping the shared coefficients

The repair is to apply the same coefficient draw to every phase and to O$_2$. With $C=LL^{\mathsf T}$,

$$\operatorname{var}(\Delta\mu_{ij})=g^{\mathsf T}Cg=\sum_kg_k^2C_{kk}+2\sum_{k<l}g_kg_lC_{kl}.$$

Independence drops the second sum. It overestimates the variance if that sum is negative and underestimates it if positive.

For M/M$_2$O, the five components of $g^{\mathsf T}L$ are

$$0,\quad 2(0.30)-\tfrac12(1.20)=0,\quad 2(0.02-0.10)=-0.16,\quad 2(0.08)=0.16,\quad -\tfrac12(0.30)=-0.15 .$$

Both core errors cancel in this model. The sum of squares is 0.0737 eV$^2$, so $\sigma_{01}=0.27$ eV. For M$_2$O/MO, $g=(0,-2,2,-\tfrac12)$ leaves $-0.04$, $0.14$ and $-0.15$ eV in the three bond modes, hence $\sigma_{12}=0.21$ eV. Independent total energies would give 3.21 eV.

## The second naive scheme: independent formation energies

One might take formation energies first, so that the core errors cancel, and then call their errors independent. Their standard deviations are $\sigma_{d_1}=0.136$ and $\sigma_{d_2}=0.235$ eV, but their correlation is 0.982.

The first boundary, $2d_1$, contains one formation energy and keeps its correct uncertainty. The second is $2(d_2-d_1)$, with

$$\sigma_{12}^2=4\left(\sigma_{d_1}^2+\sigma_{d_2}^2-2\operatorname{cov}(d_1,d_2)\right).$$

Omitting the covariance raises $\sigma_{12}$ from 0.21 to 0.54 eV.

The two naive schemes disagree because independence depends on the variables chosen. If $d=DE$, the full covariance transforms as $DCD^{\mathsf T}$, and every prediction linear in $d$, including both boundaries, keeps its variance. In general, however, $D\,\mathrm{diag}(C)D^{\mathsf T}$ differs from $\mathrm{diag}(DCD^{\mathsf T})$.

## The third naive scheme: independent boundaries

Correct error bars on each boundary are still insufficient, because the field width and its position combine both boundaries:

$$w=\Delta\mu_{12}-\Delta\mu_{01},\qquad c=\tfrac12(\Delta\mu_{12}+\Delta\mu_{01}).$$

The boundary covariance enters $\operatorname{var}(w)$ with a minus sign and $\operatorname{var}(c)$ with a plus sign. The boundaries here have correlation 0.90. Treating them as independent gives $\sigma_w=0.34$ eV instead of 0.12 eV, an overestimate. It gives $\sigma_c=0.17$ eV instead of 0.23 eV, an underestimate. In this model the width of the field has a smaller absolute error than its position, though a larger one relative to its value.

Part of this is general: $-E_{\rm O_2}/2$ appears in both boundaries and cancels from $w$. An error in the molecule shifts the fields together without changing the width of an intermediate one.

## Letting each member choose its phases

Boundary formulas alone assume that M$_2$O exists, which need not hold in every member. The stable phases must be found member by member.

At sufficiently low $\Delta\mu$, the metal is stable. If phase $i$ is stable and $\Delta\mu$ rises, a richer phase $j$ overtakes it at the slope $(d_j-d_i)/(x_j-x_i)$. The smallest slope identifies the next stable phase. A poorer phase $k$ cannot return, since $\omega_k-\omega_i$ has derivative $x_i-x_k>0$. Repeating the choice traces the lower convex hull of $d(x)$. The algorithm is:

1. Compute each phase and O$_2$ self-consistently, then evaluate their energy changes for the same ordered list of coefficient draws.
2. For member $k$, form all $d_i^{(k)}$ from energies with that same index.
3. Start at the metal and move repeatedly to the richer phase with the smallest slope. Record the slopes and the skipped phases.
4. Take boundary spreads, absence frequencies and phase frequencies over members.

Reordering the draws separately for each phase keeps every single-phase spread but destroys the correlations. With 2000 members, the shared list gives boundary spreads of 0.271 and 0.210 eV. Separate reordering of the total energies gives 2.91 and 3.14 eV.

In the example, M$_2$O is present when $w>0$. For Gaussian coefficients, the probability of its absence is

$$P(w<0)=\Phi\left(-\frac{\bar w}{\sigma_w}\right)=\Phi\left(-\frac{0.200}{0.1217}\right)=5.0\%,$$

where $\Phi$ is the standard normal distribution function. The 2000 members give 4.8%. Independent formation energies give 39%, and independent total energies 48%. The latter is close to the limit of 50% reached for $\sigma_w\to\infty$, where the calculation says nothing about the phase.

The boundary spreads quoted above include all members: the formula for $\Delta\mu_{ij}$ is evaluated even where M$_2$O is skipped. Discarding those without M$_2$O introduces a bias. Writing $w=\bar w+(w-\bar w)$ and integrating the Gaussian over $w>0$, the second part contributes $\sigma_w\varphi(\bar w/\sigma_w)$, with $\varphi$ the standard normal density. Division by the surviving probability gives

$$\langle w\rangle_{w>0}=\bar w+\sigma_w\frac{\varphi(\bar w/\sigma_w)}{\Phi(\bar w/\sigma_w)} .$$

This is 0.21 eV with correlations, but 0.65 eV with independent formation energies, more than three times the nominal width.

## Which phase at the process point?

Phase $i$ is stable when all differences $\omega_i-\omega_j$ are negative. These differences are jointly Gaussian, so its probability is an integral over one orthant, using their full covariance. At the process point, M, M$_2$O and MO have probabilities of 34%, 32% and 34%. M$_2$O is the nominal phase and exists in 95% of members, yet its narrow field often lies elsewhere.

Independent formation energies give 16%, 45% and 39%. The naive treatment has a larger error bar on the second boundary and the same one on the first, but more confidence in M$_2$O. The reason is the sign of the boundary correlation. M$_2$O is stable when $\Delta\mu_{01}<\Delta\mu<\Delta\mu_{12}$. With independent formation energies, an error in $d_1$ moves the boundaries in opposite directions, and their correlation is

$$\frac{-4(0.1357)^2}{0.2715\times0.5419}=-0.50 .$$

The separate probabilities of the two inequalities are $\Phi(0.113/0.2715)=0.66$ and $\Phi(0.087/0.5419)=0.56$. Without boundary correlation their product would be 0.37; the negative correlation raises it to 0.45. In the full treatment the boundaries move together, and the result is 0.32.

Independent total energies give 32%, 33% and 35%, close to the correlated result. This does not validate them, since their boundary spreads are more than ten times too large. One phase probability is a weak test of a covariance.

## Pressure and temperature

At fixed temperature, $\Delta\mu$ changes by $\tfrac12k_BT\ln(p/p^*)$ from a reference pressure $p^*$. Solving for $p$ and propagating a boundary error gives

$$p_b=p^*\exp\left[\frac{2(\Delta\mu_b-\Delta\mu^*)}{k_BT}\right],\qquad \sigma(\log_{10}p_b)=\frac{2\sigma_\mu}{k_BT\ln10}.$$

The factor 2 arises because one molecule supplies two atoms. At 900 K, the boundaries lie at $5\times10^{-6}$ and $9\times10^{-4}$ Torr. Their correlated uncertainties are 3.0 and 2.3 decades. Independent formation energies give 3.0 and 6.1 decades; independent total energies give 33 and 36.

At a fixed pressure of $10^{-4}$ Torr, the boundaries lie at 959 K for M/M$_2$O and 855 K for M$_2$O/MO. To first order, $\sigma_T=\sigma_\mu/|\partial\Delta\mu/\partial T|$, which gives 140 and 109 K.

## What the ensemble leaves out

Solid vibrations move the centre of the diagram. Give each atom three oscillators, with quanta of 20 meV for M in the metal, 18 meV for M in either oxide and 50 meV for O. At 900 K, the boundaries shift by $-0.147$ and $-0.098$ eV. The second moves to $-1.598$ eV, just below the process point, so the nominal phase becomes MO. The field widens by 0.049 eV, and the probability that M$_2$O is absent falls to 2.0%. These shifts depend on temperature, so the slope in $\sigma_T$ becomes that of $\Delta\mu(T,p)-\Delta\mu_b(T)$, which is smaller. At $10^{-4}$ Torr the boundaries move to 1075 and 907 K, and $\sigma_T$ rises from 140 and 109 K to 183 and 135 K.

A thin film adds interface energy. If a M$_2$O film of thickness $\ell$ has excess energy $\gamma$ per area and $n_{\rm O}$ oxygen atoms per volume, the cost per oxygen atom is $\epsilon=\gamma/(n_{\rm O}\ell)$. Thus $d_1$ rises by $\epsilon/2$, the first boundary by $\epsilon$, and the second falls by $\epsilon$. For 1 J/m$^2$, 25 O/nm$^3$ and 5 nm, $\epsilon=0.050$ eV. The field halves to 0.10 eV, and the absence probability rises to 21%. This assumes that the competing phases carry no such excess. The nominal field closes when $2\epsilon=\bar w$, at a thickness of 2.5 nm for these parameters.

A site that can hold a noninteracting defect of energy $\epsilon_d$ contributes $-k_BT\ln(1+e^{-\epsilon_d/k_BT})\approx-k_BT\,e^{-\epsilon_d/k_BT}$ to the free energy. For $\epsilon_d=1$ eV its size is $2\times10^{-7}$ eV, and solid pressure-volume work per O atom is about $3\times10^{-12}$ eV. Both are negligible here.

The formation energies are in the rough range of copper oxidation, with Cu$_2$O and CuO as the oxides, but the diagram is not a prediction for copper. The real Cu/Cu$_2$O equilibrium pressure at 900 K is several decades below the model's $5\times10^{-6}$ Torr. The vibrational shift accounts for 1.7 decades in that direction with the chosen phonons. Tabulated thermochemistry places the real Cu$_2$O field at 900 K between about $-2.04$ and $-1.46$ eV, nearly 0.6 eV wide, with the process point inside it. The narrow field, the nearly equal phase probabilities and the vibrational switch to MO are features of the model parameters, not of copper. Real nanometre films also break the bulk assumption, by the amount estimated above if their interfaces resemble the example, and their growth may be limited by transport rather than equilibrium. Finally, varying BEEF-vdW coefficients cannot represent every error of a semilocal description of the Cu $d$ electrons, particularly in magnetic CuO. The ensemble spread is therefore not a bound on the total error.

The complete values are in the numerical output below.

## Values computed for the example and the checks

```
BEEF-vdW a_0, a_1: 1.5165 0.4414; F_x(s=0): 1.0336
O2 exchange, series / libxc: -17.00317 / -17.00317 hartree
a_0 change 0.01: shift of O2 -4.056 eV, of two O atoms -4.025 eV
  shift of E(O2)-2E(O): -0.0307 eV
O2 relaxation error at a_0 change 0.01, 0.02: -1.084, -4.339 meV
Equal coefficient spreads: correlation of O2 and 2 O: 0.999050
  sigma of E(O2)-2E(O), correlated/independent: 0.0327
Gas: bond 0.12 nm, vibration 0.20 eV, rotation B 0.1814 meV
Process: 900 K, 1.0e-04 Torr, mu_O -1.5870 eV; level sum -1.5870 eV
Formation energies M2O, MO: -0.85, -1.60 eV per metal atom
Total-energy sigmas M, M2O, MO, O2: 1.005 1.047 1.176 1.237 eV
Formation sigmas M2O, MO: 0.1357, 0.2345 eV; correlation 0.9817
Boundaries M/M2O, M2O/MO: -1.700, -1.500 eV; M2O width 0.200 eV
Ensemble members: 2000
[correlated]
  boundary sigmas: 0.2715, 0.2090 eV; sampled 0.2707, 0.2102 eV
  sigma in log10(p): 3.04, 2.34 decades
  width sigma 0.1217 eV; mean width if M2O survives 0.2132 eV
  M2O absent: 5.01 %; sampled 4.75 %
  probability of M, M2O, MO at process: 33.78, 32.47, 33.75 %
[indep. total energies]
  boundary sigmas: 2.9681, 3.2093 eV; sampled 2.9093, 3.1405 eV
  sigma in log10(p): 33.24, 35.94 decades
  width sigma 5.2076 eV; mean width if M2O survives 4.2286 eV
  M2O absent: 48.47 %; sampled 48.55 %
  probability of M, M2O, MO at process: 32.16, 33.22, 34.62 %
[indep. formation energies]
  boundary sigmas: 0.2715, 0.5419 eV; sampled 0.2707, 0.5356 eV
  sigma in log10(p): 3.04, 6.07 decades
  width sigma 0.7175 eV; mean width if M2O survives 0.6515 eV
  M2O absent: 39.02 %; sampled 38.50 %
  probability of M, M2O, MO at process: 16.18, 44.92, 38.90 %
Correlation of the two boundaries: 0.9039
Independent boundaries: width sigma 0.3426 eV (true 0.1217)
  sigma of boundary midpoint 0.1713 eV (true 0.2345)
Boundary pressures at 900 K: 5.43e-06, 9.43e-04 Torr
Boundary temperatures at 1.0e-04 Torr: 959, 855 K
  correlated sigmas, first order: 140, 109 K
Phonons M, M in oxide, O: 20, 18, 50 meV
  boundary shifts -0.1474, -0.0981 eV; M2O absent 2.02 %
M2O film 5 nm, excess 1.0 J/m2, 25 O/nm3
  boundary shifts 0.0499, -0.0499 eV; M2O absent 20.52 %
Defects (1.0 eV): shift scale 1.9e-07 eV
Solid pressure-volume work per O: 3.3e-12 eV
```
